# Convergence radius and branch point of the RPA ring series

For CO2 with Hartree–Fock orbitals in the cc-pVDZ basis, all electrons included and a chosen C–O distance of 116 pm, the correlation energy in the random-phase approximation (RPA) is $-13.72$ eV. Adding its ring diagrams order by order gives $-19.08$ eV through second order, $-9.85$ eV through third, $-17.39$ eV through fourth and $-9.74$ eV through fifth. Through order 20 the sum is $-570$ eV, and through order 40 it is $-3.8\times10^6$ eV. The closed formula that these diagrams are supposed to sum to is finite, and nothing special happens to it at the physical interaction strength. The explanation lies at a negative value of the coupling.

Let the Coulomb interaction be $\lambda v$, with $v(\mathbf r,\mathbf r')=e^2/(4\pi\varepsilon_0|\mathbf r-\mathbf r'|)$ and $\lambda=1$ the physical case. The density response $\chi$ is defined by $\delta n=\chi\,\delta V$, where $\delta V$ is a change in the potential energy of an electron. I consider a closed-shell system with real orbitals in a finite basis and a positive gap, and hold the orbitals and their response $\chi_0$ fixed as $\lambda$ varies.

The energy formula follows from density fluctuations. Suppose a one-body potential keeps the density fixed while $\lambda$ changes. By the Hellmann–Feynman theorem, the derivative of the correlation energy is then the expectation value of the interaction at $\lambda$ minus that at $\lambda=0$. The mean-density and self-interaction parts cancel in this difference, leaving half of $v$ times the change in $\langle\delta\hat n\,\delta\hat n\rangle$. With excitation energies $E_m$ and real transition densities $\rho_m$, first-order perturbation theory at imaginary frequency gives

$$\chi(i\omega)=-\sum_m\frac{2E_m}{E_m^2+\hbar^2\omega^2}\,\rho_m\rho_m .$$

Since $\int_0^\infty 2E_m\,d\omega/(E_m^2+\hbar^2\omega^2)=\pi/\hbar$, the fluctuation $\sum_m\rho_m\rho_m$ equals $-(\hbar/\pi)\int_0^\infty\chi(i\omega)\,d\omega$. Therefore

$$\frac{dE_c}{d\lambda}=-\frac{\hbar}{2\pi}\int_0^\infty d\omega\,\mathrm{Tr}\,[v(\chi_\lambda-\chi_0)] .$$

The RPA replaces the true response by $\chi_\lambda=\chi_0+\lambda\chi_0v\chi_\lambda$: electrons respond independently to the external potential plus the induced Hartree potential. For Hartree–Fock orbitals, the resulting expression with fixed $\chi_0$ is taken as the definition of the energy.

The Fourier transform of $v$ is positive, so $v^{1/2}$ exists. Define

$$A(\omega)=-v^{1/2}\chi_0(i\omega)v^{1/2}.$$

This is symmetric, has eigenvalues $a_k(\omega)\ge0$, and shares its nonzero eigenvalues with $-\chi_0v$. Multiplying the equation for $\chi_\lambda$ by $v^{1/2}$ on both sides gives $v^{1/2}\chi_\lambda v^{1/2}=-(1+\lambda A)^{-1}A$. Insertion and integration from $E_c(0)=0$ yield

$$E_c(\lambda)=\frac{\hbar}{2\pi}\int_0^\infty d\omega\,\mathrm{Tr}\,[\ln(1+\lambda A)-\lambda A]. \tag{1}$$

Because $\ln(1+y)-y=\sum_{n\ge2}(-1)^{n+1}y^n/n$, the ring series is

$$E_c=\sum_{n\ge2}e_n\lambda^n,\qquad e_n=(-1)^{n+1}\frac{\hbar}{2\pi n}\int_0^\infty d\omega\sum_k a_k(\omega)^n. \tag{2}$$

The term of order $n$ is the ring with $n$ bubbles $\chi_0$ and $n$ interaction lines. All contributions within one order have the same sign, so no cancellation between eigenvalues or frequencies can rescue convergence.

To find where the eigenvalues are largest, write $p$ for a pair of an occupied orbital $i$ and an empty orbital $a$, with transition energy $\Delta_p>0$. For independent electrons the same perturbation theory, with a factor 2 for spin, gives

$$\chi_0(i\omega)=-\sum_p f_p(\omega)\,(\varphi_i\varphi_a)(\varphi_i\varphi_a),\qquad f_p=\frac{4\Delta_p}{\Delta_p^2+\hbar^2\omega^2}.$$

Thus $A=GG^T$, where the columns of $G$ are $\sqrt{f_p}\,v^{1/2}\varphi_i\varphi_a$. The matrix $G^TG$ has the same nonzero eigenvalues: if $GG^Tx=a_kx$, then $G^Tx$ is an eigenvector of $G^TG$ with eigenvalue $a_k$, and the reverse argument is identical. With the Coulomb integrals $K_{pq}=(ia|jb)$, where $q$ is the pair $jb$, this matrix is $f^{1/2}Kf^{1/2}$. Here $f$ and $\Delta$ denote diagonal matrices. There are 341 pairs in the CO2 calculation.

Each ratio $f_p(\omega)/f_p(0)=\Delta_p^2/(\Delta_p^2+\hbar^2\omega^2)$ falls with $\omega$ and, at fixed $\omega$, rises with $\Delta_p$. Since $A$ is a sum of positive terms weighted by $f_p$, its largest eigenvalue $a_{\max}(\omega)$ satisfies

$$\frac{a\,\Delta_{\min}^2}{\Delta_{\min}^2+\hbar^2\omega^2}\le a_{\max}(\omega)\le\frac{a\,\Delta_{\max}^2}{\Delta_{\max}^2+\hbar^2\omega^2},\qquad a\equiv a_{\max}(0)>0. \tag{3}$$

The maximum therefore lies at zero frequency. In the Hartree–Fock example $a=1.642$, and $a_{\max}$ falls to 1.585, 1.444 and 1.118 at $\hbar\omega=5$, 10 and 20 eV.

The eigenvalue $a$ has a direct meaning. A static potential of the corresponding shape induces a density whose Hartree potential, at $\lambda=1$ and before any feedback, is $-a$ times the original. Perturbing the one-electron Hamiltonian by this potential and differentiating the density numerically also gives 1.642.

The bounds (3) decide convergence. For the upper estimate, set $s=\hbar\omega/\Delta_{\max}$ and use $(1+s^2)^n\ge1+ns^2$:

$$\int_0^\infty\frac{d\omega}{(1+s^2)^n}\le\frac{\Delta_{\max}}{\hbar}\int_0^\infty\frac{ds}{1+ns^2}=\frac{\pi\Delta_{\max}}{2\hbar\sqrt n}.$$

There are at most $P$ nonzero eigenvalues, where $P$ is the number of pairs, and none exceeds $a_{\max}(\omega)$. Equation (2) then gives

$$|e_n|\le\frac{P\Delta_{\max}}{4}\,\frac{a^n}{n^{3/2}}. \tag{4}$$

For the lower estimate, keep only the largest eigenvalue and only the range $\hbar\omega\le\Delta_{\min}/\sqrt n$. There $a_{\max}^n\ge a^n(1+1/n)^{-n}\ge a^n/\mathrm e$, where $\mathrm e$ is the base of natural logarithms. Hence

$$|e_n|\ge\frac{\Delta_{\min}}{2\pi\mathrm e}\,\frac{a^n}{n^{3/2}}. \tag{5}$$

If $|\lambda|a\le1$, the terms are bounded by a multiple of $n^{-3/2}$ and the series converges absolutely. This also permits interchanging the sum and the frequency integral, so the sum is (1). If $|\lambda|a>1$, the terms grow without limit. The radius of convergence is

$$R=\frac1a,$$

and at physical coupling the energy series converges if and only if $a\le1$.

Equality is included, so the requirement that the eigenvalue lie strictly below one is slightly too strong for the energy. It is the right condition for another ring series. The static screened interaction contains $(1+\lambda A(0))^{-1}=\sum_n(-\lambda A(0))^n$, whose terms do not tend to zero when $|\lambda|a=1$. The energy gains a factor $1/n$ from the logarithm and another $n^{-1/2}$ from the frequency integral, because the region where $a_{\max}^n$ remains close to $a^n$ narrows as $n$ grows.

For Hartree–Fock CO2, $R=1/1.642=0.609$. The physical coupling lies outside the circle, and the series diverges. With PBE orbitals $a=3.928$ and $R=0.255$, so the divergence is much faster: the partial sums are $-33.2$, $+2.7$, $-66.8$ and $+101.7$ eV through orders two to five, while (1) gives $-19.19$ eV.

The smallest transition energy is 20.5 eV for Hartree–Fock and 8.8 eV for PBE. Small gaps favour large eigenvalues. At zero frequency $f_p=4/\Delta_p$, so $a$ is the largest eigenvalue of

$$N=4\Delta^{-1/2}K\Delta^{-1/2}.$$

A largest eigenvalue is no smaller than any diagonal element, so $a\ge4K_{pp}/\Delta_p$ and $R\le\Delta_p/(4K_{pp})$ for every pair with $K_{pp}>0$. If a transition energy closes while its $K_{pp}$ stays finite, the radius shrinks to zero. The two orbital sets also differ in their integrals $K$, so the change in $a$ cannot be assigned to the gap alone.

A finite radius implies a singularity on the circle. Equation (1) can fail to be analytic only where $1+\lambda a_k(\omega)=0$ for some frequency. As $a_k$ is real and lies between zero and $a$, this requires real $\lambda\le-1/a$. Elsewhere the principal logarithm is analytic in $\lambda$, and the integrand decays as $\omega^{-4}$, since $A\propto\omega^{-2}$ at high frequency and the linear term has been subtracted. Thus $E_c$ is analytic in the complex plane cut along $(-\infty,-1/a]$. The circle meets this cut only at

$$\lambda_*=-\frac1a. \tag{6}$$

To determine the type of singularity, carry out the frequency integral. Let $D=\Delta^2+\hbar^2\omega^2$, a diagonal matrix. Then $f=4D^{-1}\Delta$, and

$$\det(1+\lambda A)=\det(1+\lambda fK)=\frac{\det(D+4\lambda\Delta K)}{\det D}.$$

The similarity transformation $\Delta^{-1/2}(\cdots)\Delta^{1/2}$ leaves $D$ unchanged and turns $\Delta K$ into $\Delta^{1/2}K\Delta^{1/2}$. The numerator becomes $\det(M+\hbar^2\omega^2)$ with

$$M(\lambda)=\Delta^2+4\lambda\Delta^{1/2}K\Delta^{1/2}=\Delta(1+\lambda N)\Delta. \tag{7}$$

Let $\Omega_p^2$ be the eigenvalues of $M$. For real $\lambda>-1/a$ the matrix $1+\lambda N$ is positive definite, so all $\Omega_p$ can be taken positive. The trace of the logarithm is

$$\mathrm{Tr}\ln(1+\lambda A)=\sum_p\ln\frac{\Omega_p^2+\hbar^2\omega^2}{\Delta_p^2+\hbar^2\omega^2}.$$

The frequency integral of each term is $\pi(\Omega_p-\Delta_p)/\hbar$: it vanishes at $\Omega_p=\Delta_p$, and its derivative with respect to $\Omega_p$ is $\int_0^\infty2\Omega_p\,d\omega/(\Omega_p^2+\hbar^2\omega^2)=\pi/\hbar$. For the subtraction, $\mathrm{Tr}A=\sum_pf_pK_{pp}$ and $\int_0^\infty f_p\,d\omega=2\pi/\hbar$. Together,

$$E_c(\lambda)=\frac12\sum_p(\Omega_p-\Delta_p-2\lambda K_{pp}). \tag{8}$$

The RPA energy is a change in the zero-point energy of density oscillations, less its part linear in $\lambda$. The formula continues to complex $\lambda$ in the cut plane with $\mathrm{Re}\,\Omega_p>0$. There $\Omega_p^2$ cannot be zero or negative, because $M+\hbar^2\omega^2$ is singular only when $1+\lambda A$ is.

A single pair shows the mechanism. Then $a=4K/\Delta$ and $\Omega=\sqrt{\Delta^2+4\lambda\Delta K}=\Delta\sqrt{1+\lambda a}$. The energy is regular at every positive coupling, yet its power series feels the zero of the square root at $-1/a$.

For many pairs, suppose first that the largest eigenvalue of $N$ is nondegenerate, with normalized eigenvector $u$. At $\lambda_*$, equation (7) shows that $M$ has the null vector $\Delta^{-1}u$. Its normalized form is $z=\Delta^{-1}u/\sqrt{u^T\Delta^{-2}u}$. Moving away from $\lambda_*$ changes $M$ by $(\lambda-\lambda_*)\Delta N\Delta$, so first-order perturbation theory gives

$$\Omega_1^2\simeq(\lambda-\lambda_*)\,z^T\Delta N\Delta z=\frac{(\lambda-\lambda_*)\,a}{u^T\Delta^{-2}u}.$$

Since $(\lambda-\lambda_*)a=1+\lambda a$,

$$\Omega_1\simeq w\sqrt{1+\lambda a},\qquad w=(u^T\Delta^{-2}u)^{-1/2}. \tag{9}$$

The energy $w$ is an inverse root-mean-square average of $1/\Delta_p$ and lies between $\Delta_{\min}$ and $\Delta_{\max}$. It is 26.1 eV for Hartree–Fock and 10.1 eV for PBE.

A simple eigenvalue of a matrix linear in $\lambda$ is analytic, so $\Omega_1^2$ has a simple zero at $\lambda_*$. The other squared mode energies are positive there, and the sum of their square roots is analytic nearby. Therefore

$$E_c(\lambda)=\text{analytic part}+\frac w2\sqrt{1+\lambda a}\,[1+O(1+\lambda a)]. \tag{10}$$

This is a square-root branch point. One circuit around it reverses the sign of $\Omega_1$, and a second restores it. The energy stays finite at $\lambda_*$, but its derivative diverges as $(1+\lambda a)^{-1/2}$.

If the largest eigenvalue is degenerate, the same first-order calculation in the null space gives each soft mode a positive slope in $\Omega^2$. Their square-root terms add with the same sign, so the branch point survives. In both CO2 calculations the eigenvalue is nondegenerate. A root search on the lowest eigenvalue of $M$ places the zero at $\lambda=-0.609$ and $-0.255$, in agreement with (6).

Physically, negative $\lambda$ makes the electron–electron interaction attractive. In the critical mode, a static external potential is multiplied by $1/(1+\lambda a)$ after feedback. Repulsion reduces it; attraction enhances it, without limit as $\lambda$ approaches $-1/a$. Within the RPA at fixed orbitals, the system then becomes unstable against a spontaneous change of density.

Beyond the branch point the mode energy is imaginary, $\Omega=\pm i\kappa$, with the two signs belonging to the two sides of the cut. Since $M+\kappa^2$ is singular, so is $1+\lambda A(\kappa/\hbar)$. For the most unstable mode,

$$a_{\max}(\kappa/\hbar)=\frac1{|\lambda|}.$$

At $\lambda=-1.2/a$ the Hartree–Fock value is $\kappa=12.3$ eV. The condition requires $a_{\max}=1.642/1.2=1.368$, which indeed lies between the values 1.444 at 10 eV and 1.118 at 20 eV.

The same soft mode fixes the late terms of the series. At low frequency $f_p\simeq f_p(0)(1-\hbar^2\omega^2/\Delta_p^2)$. First-order perturbation theory for $f^{1/2}Kf^{1/2}$ collects half of this relative change from each factor $f^{1/2}$, so

$$a_{\max}(\omega)\simeq a\,(1-\hbar^2\omega^2\,u^T\Delta^{-2}u)=a\left(1-\frac{\hbar^2\omega^2}{w^2}\right).$$

For large $n$, its $n$th power is close to $a^n\exp(-n\hbar^2\omega^2/w^2)$ in the narrow region that matters. The Gaussian integral is $a^n(w/2\hbar)\sqrt{\pi/n}$, and (2) becomes

$$e_n\simeq(-1)^{n+1}\frac{w}{4\sqrt\pi}\,\frac{a^n}{n^{3/2}}. \tag{11}$$

The other eigenvalues are suppressed exponentially in $n$. For Hartree–Fock the next one is 1.414. At order 10 its power relative to the leading one is $(1.414/1.642)^{10}\approx0.22$, so corrections to (11) can still be substantial. The computed coefficient is 1.40 times the law at order 10, 1.016 times at order 50 and 1.002 times at order 400.

The alternating signs in (11) place the singularity on the negative axis, the factor $a^n$ sets its distance, and the power $n^{-3/2}$ reflects the square root. At $\lambda=1$ the factor $a^n$ eventually wins over $n^{-3/2}$ whenever $a>1$, but the early terms may decrease. From the partial sums, the Hartree–Fock terms of orders two to five are $-19.08$, $+9.23$, $-7.53$ and $+7.65$ eV. The smallest is the fourth, and stopping there leaves an error of $-17.39+13.72=-3.67$ eV, or 27% of the magnitude of the full RPA energy. With PBE orbitals the second-order term is already the smallest. A temporary decrease of the terms is therefore no evidence of convergence.

The boundary case can be examined at $\lambda_*$ itself. There $\lambda_*^n=(-1)^na^{-n}$ cancels the alternation, and every term of the series is negative. With $\sum_{m>n}m^{-3/2}\simeq2/\sqrt n$, equation (11) predicts the remainder after order $n$:

$$E_c(\lambda_*)-\sum_{m=2}^{n}e_m\lambda_*^m\simeq-\frac{w}{2\sqrt{\pi n}}. \tag{12}$$

For Hartree–Fock and $n=400$ this is $-26.06/(2\sqrt{400\pi})=-0.368$ eV. Equation (8) gives $E_c(\lambda_*)=-14.659$ eV, and the partial sum is $-14.291$ eV; the difference is also $-0.368$ eV. The series converges on its circle, but at this point so slowly that halving the remainder takes four times as many orders.

These conclusions depend on the finite basis and the gap. The constant in (4) contains $P\Delta_{\max}$, which grows without bound as the basis is completed, so a complete-basis statement about the boundary needs a separate argument. If the gap closes, the lower bound (5) loses its force, and the radius itself may vanish, as shown above. The CO2 energies belong to direct RPA, which omits exchange in the response, and to a small basis. They serve to compare the series with its own closed form, not to predict the correlation energy of the molecule.

Within these conditions, the divergence at $\lambda=1$ is a defect of the expansion about $\lambda=0$. The point $\lambda=1$ lies in the cut plane, joined to the origin by a segment on which $1+\lambda A$ is positive definite. Equation (1) is therefore the unique analytic continuation of the ring series along that segment. The numerical check compares it with the mode-energy formula (8) at $\lambda=1$ and at a complex coupling outside the circle of convergence, and the two agree.

## Numerical output

Only the program's output is given here, without the listing.

```
CO2, cc-pVDZ, C-O distance: 116 pm
basis functions: 42; occupied orbitals: 11
particle-hole pairs: 341
--- Hartree-Fock orbitals ---
smallest, largest gap: 20.508, 669.0 eV
largest eigenvalue a at w=0: 1.64215 (degeneracy 1)
a from finite differences: 1.64215
next distinct eigenvalue at w=0: 1.41449
largest eigenvalue at hbar*w = 5 eV: 1.58489
largest eigenvalue at hbar*w = 10 eV: 1.44400
largest eigenvalue at hbar*w = 20 eV: 1.11834
radius 1/a: 0.60896; branch point by root search: -0.60896
soft-mode amplitude w: 26.0624 eV
kappa at lam = -1.2/a: 12.2648 eV
RPA correlation energy at lam=1: -13.7201 eV
ring sum at lam=1 through order 2: -19.08 eV
ring sum at lam=1 through order 3: -9.853 eV
ring sum at lam=1 through order 4: -17.385 eV
ring sum at lam=1 through order 5: -9.7388 eV
ring sum at lam=1 through order 10: -27.039 eV
ring sum at lam=1 through order 20: -570.06 eV
ring sum at lam=1 through order 40: -3.7646e+06 eV
ring term of order 400 at lam=1: -6.733e+82 eV
order of smallest term up to 400: 4
coefficient / large-order law, n=10, 50, 400: 1.3971, 1.0164, 1.0019
energy at branch point: -14.6587 eV
series there through order 400: -14.2911 eV
remainder, and its law: -0.3676, -0.3676 eV
--- PBE orbitals ---
smallest, largest gap: 8.805, 605.7 eV
largest eigenvalue a at w=0: 3.92787 (degeneracy 1)
a from finite differences: 3.92787
next distinct eigenvalue at w=0: 2.64860
largest eigenvalue at hbar*w = 5 eV: 3.19167
largest eigenvalue at hbar*w = 10 eV: 2.20871
largest eigenvalue at hbar*w = 20 eV: 1.27087
radius 1/a: 0.25459; branch point by root search: -0.25459
soft-mode amplitude w: 10.0613 eV
kappa at lam = -1.2/a: 4.6344 eV
RPA correlation energy at lam=1: -19.1914 eV
ring sum at lam=1 through order 2: -33.168 eV
ring sum at lam=1 through order 3: 2.7472 eV
ring sum at lam=1 through order 4: -66.768 eV
ring sum at lam=1 through order 5: 101.69 eV
ring sum at lam=1 through order 10: -33130 eV
ring sum at lam=1 through order 20: -9.8121e+09 eV
ring sum at lam=1 through order 40: -2.6296e+21 eV
ring term of order 400 at lam=1: -8.174e+233 eV
order of smallest term up to 400: 2
coefficient / large-order law, n=10, 50, 400: 1.0999, 1.0121, 1.0015
energy at branch point: -4.5092 eV
series there through order 400: -4.3673 eV
remainder, and its law: -0.1419, -0.1419 eV
every check passed
```
